\section*{The Maxwell speed distribution and its general moment}

\textbf{Lecturer.} Take a dilute classical gas of identical atoms of mass $m$, uniform and steady at temperature $T$, and work in the frame in which the gas as a whole is at rest. Let $F(\mathbf v)\,d^3v$ be the probability that an atom picked at random has its velocity in the element $d^3v$ around $\mathbf v$. I make two assumptions about $F$. The first is isotropy: $F$ depends on the velocity through $v^2=v_x^2+v_y^2+v_z^2$ alone. The second is independence: the three Cartesian components are statistically independent. In symbols,
\begin{equation}
F(\mathbf v)=\Phi(v_x^2+v_y^2+v_z^2)=g(v_x)\,g(v_y)\,g(v_z),
\label{eq:premises}
\end{equation}
where $\Phi$ and $g$ are continuous, and $g(u)\,du$ is the probability that one component lies between $u$ and $u+du$.

\textbf{Student.} Why the same $g$ three times? Independence would allow three different functions.

\textbf{Lecturer.} Isotropy removes that freedom. A rotation that carries the $x$ axis into the $y$ axis leaves $F$ unchanged, so the two components have the same distribution. The same holds for $z$.

\textbf{Student.} Then isotropy looks strong enough by itself. Why add independence?

\textbf{Lecturer.} Test it on a density that is constant inside the ball $v<w$ and zero outside. It is isotropic. But once you know $v_x$, you know that $v_y^2$ is at most $w^2-v_x^2$, so the components are dependent. Isotropy therefore permits distributions that independence excludes. The converse is true as well: the product of three factors $\tfrac12 b\,e^{-b|u|}$ has independent components, but it depends on $|v_x|+|v_y|+|v_z|$, which changes under rotation.

\textbf{Student.} I can accept isotropy for a gas at rest. Independence still looks like the answer smuggled in. Why should $v_x$ tell me nothing about $v_y$?

\textbf{Lecturer.} Here it is a premise, and you can see that it agrees with the canonical distribution of classical statistical mechanics. There the probability density is proportional to $e^{-E/k_BT}$. If the potential energy depends on positions alone, the velocities enter $E$ through a sum of terms $\tfrac12 m v_x^2$, $\tfrac12 m v_y^2$ and $\tfrac12 m v_z^2$. The exponential of a sum is a product, so the components are independent. The derivation below does not use the canonical distribution. It starts from \eqref{eq:premises}.

\subsection*{From two premises to an exponential}

\textbf{Lecturer.} Set $v_y=v_z=0$ and $v_x=u$ in \eqref{eq:premises}:
\begin{equation}
\Phi(u^2)=g(u)\,g(0)^2 .
\label{eq:axis}
\end{equation}

\textbf{Student.} You are about to divide by $g(0)$. What if it is zero?

\textbf{Lecturer.} Then \eqref{eq:axis} makes $\Phi$ zero everywhere, and the total probability would be zero instead of one. So $g(0)>0$, and $\Phi(0)=g(0)^3>0$. Define $h(s)=\Phi(s)/\Phi(0)$ for $s\ge 0$. Dividing \eqref{eq:axis} by $g(0)^3$ gives
\begin{equation}
\frac{g(u)}{g(0)}=h(u^2).
\label{eq:gh}
\end{equation}
Now set only $v_z=0$ in \eqref{eq:premises}, write $a=v_x^2$ and $b=v_y^2$, and divide by $g(0)^3$ again:
\begin{equation}
h(a+b)=h(a)\,h(b),\qquad h(0)=1,\qquad a,b\ge 0 .
\label{eq:functional}
\end{equation}

\textbf{Student.} An exponential satisfies that. How do you know nothing else does?

\textbf{Lecturer.} Take logarithms, after checking that $h$ is positive. From \eqref{eq:functional}, $h(s)=h(s/2)^2\ge 0$. Suppose $h(s_0)=0$ for some $s_0$. Then $h(s_0/2)=0$, then $h(s_0/4)=0$, and so on. The arguments tend to zero, so continuity would give $h(0)=0$, which contradicts $h(0)=1$. Hence $h>0$, and $L=\ln h$ is defined and satisfies
\begin{equation}
L(a+b)=L(a)+L(b).
\end{equation}
Fix some $s_1>0$. Adding $q$ equal pieces gives $L(s_1)=q\,L(s_1/q)$ for every positive integer $q$. Adding $p$ of these pieces gives
\begin{equation}
L\!\left(\frac pq\,s_1\right)=\frac pq\,L(s_1).
\end{equation}

\textbf{Student.} That covers rational multiples of $s_1$. There are gaps between them.

\textbf{Lecturer.} Continuity closes the gaps. Every $s\ge0$ is a limit of rational multiples of $s_1$, so $L(s)=(s/s_1)L(s_1)$ for all $s\ge 0$. With the constant $\alpha=-L(s_1)/s_1$ this reads $h(s)=e^{-\alpha s}$, and \eqref{eq:gh} becomes
\begin{equation}
g(u)=g(0)\,e^{-\alpha u^2}.
\label{eq:gauss}
\end{equation}

\textbf{Student.} You wrote a minus sign, but nothing so far says that $\alpha$ is positive.

\textbf{Lecturer.} Normalisation says it. For $\alpha\le 0$ the integral of \eqref{eq:gauss} over all $u$ diverges, so $\alpha>0$. To find $g(0)$, square the integral and use plane polar coordinates:
\begin{equation}
\left(\int_{-\infty}^{\infty}e^{-\alpha u^2}du\right)^{2}
=2\pi\int_0^\infty r\,e^{-\alpha r^2}dr=\frac{\pi}{\alpha}.
\end{equation}
Therefore $g(0)=\sqrt{\alpha/\pi}$.

\subsection*{Where temperature enters}

\textbf{Student.} So far there is no temperature in this, just an unknown $\alpha$.

\textbf{Lecturer.} Temperature enters through the pressure. First I need the mean square of one component. Write $u^2e^{-\alpha u^2}$ as $u$ times $u\,e^{-\alpha u^2}$ and integrate by parts. The boundary term vanishes, and
\begin{equation}
\langle v_x^2\rangle=\sqrt{\frac{\alpha}{\pi}}\int_{-\infty}^{\infty}u^2e^{-\alpha u^2}du
=\frac{1}{2\alpha}\sqrt{\frac{\alpha}{\pi}}\int_{-\infty}^{\infty}e^{-\alpha u^2}du=\frac{1}{2\alpha}.
\label{eq:second}
\end{equation}
Now imagine a plane of area $A$ perpendicular to $x$ inside the gas, and let $\rho$ be the number of atoms per volume. In a time $dt$, the atoms with component between $u$ and $u+du$ that cross the plane number $\rho A|u|\,dt\,g(u)\,du$.

\textbf{Student.} Half of them go to the right and half to the left. Does their momentum not cancel?

\textbf{Lecturer.} Count what the right-hand side gains. An atom entering it with $u>0$ brings in momentum $mu$. An atom leaving it with $u<0$ takes away the negative amount $mu$, so the right-hand side gains $m|u|$. Both groups contribute with the same sign. The pressure is the momentum gained per area and time. Because the gas is dilute, I leave out momentum passed by forces between atoms on opposite sides, and
\begin{equation}
p=\rho\int_{-\infty}^{\infty}m|u|\,|u|\,g(u)\,du=\rho\,m\langle v_x^2\rangle .
\end{equation}
The ideal gas law, $p=\rho k_BT$, then gives $\langle v_x^2\rangle=k_BT/m$. Comparison with \eqref{eq:second} fixes the constant:
\begin{equation}
\alpha=\frac{m}{2k_BT}.
\label{eq:alpha}
\end{equation}

\subsection*{From velocity to speed}

\textbf{Lecturer.} Multiply the three factors $g$ and insert \eqref{eq:alpha}:
\begin{equation}
F(\mathbf v)=\left(\frac{m}{2\pi k_BT}\right)^{3/2}e^{-mv^2/2k_BT}.
\label{eq:velocity}
\end{equation}

\textbf{Student.} This is largest at $v=0$. Does that make zero the most probable speed?

\textbf{Lecturer.} Zero is where the probability per \emph{volume of velocity space} is largest. Speed asks a different question: how much probability lies between $v$ and $v+dv$, whatever the direction? Those velocities fill a spherical shell of volume $4\pi v^2dv$, and $F$ has one value throughout the shell. Hence the speed distribution is
\begin{equation}
f(v)=4\pi v^2\left(\frac{m}{2\pi k_BT}\right)^{3/2}e^{-mv^2/2k_BT},\qquad v\ge 0 .
\label{eq:maxwell}
\end{equation}
The shell volume goes to zero with $v$, so $f(0)=0$. For the maximum, differentiate:
\begin{equation}
\frac{df}{dv}=8\pi v\left(\frac{m}{2\pi k_BT}\right)^{3/2}\left(1-\frac{mv^2}{2k_BT}\right)e^{-mv^2/2k_BT}.
\end{equation}
The derivative is positive below $v_p=\sqrt{2k_BT/m}$ and negative above it, so $v_p$ is the most probable speed.

\subsection*{All moments at once}

\textbf{Student.} For the mean speed I need one integral, for the mean square another. Do I have to start afresh each time?

\textbf{Lecturer.} One substitution handles them together. For a real exponent $n$,
\begin{equation}
\langle v^n\rangle=\int_0^\infty v^nf(v)\,dv
=4\pi\left(\frac{\alpha}{\pi}\right)^{3/2}\int_0^\infty v^{n+2}e^{-\alpha v^2}dv .
\end{equation}
Put $t=\alpha v^2$. Then $v=(t/\alpha)^{1/2}$ and $dv=\tfrac12\alpha^{-1/2}t^{-1/2}dt$, so
\begin{equation}
\int_0^\infty v^{n+2}e^{-\alpha v^2}dv
=\frac12\,\alpha^{-(n+3)/2}\int_0^\infty t^{(n+1)/2}e^{-t}dt
=\frac12\,\alpha^{-(n+3)/2}\,\Gamma\!\left(\frac{n+3}{2}\right).
\end{equation}
The powers of $\alpha$ combine to $\alpha^{-n/2}$, and the prefactor is $4\pi\cdot\pi^{-3/2}\cdot\tfrac12=2/\sqrt\pi$. The result is
\begin{equation}
\langle v^n\rangle=\frac{2}{\sqrt\pi}\left(\frac{2k_BT}{m}\right)^{n/2}\Gamma\!\left(\frac{n+3}{2}\right),\qquad n>-3 .
\label{eq:moment}
\end{equation}

\textbf{Student.} Why stop at $-3$?

\textbf{Lecturer.} Near $t=0$ the integrand behaves as $t^{(n+1)/2}$, which is integrable there if and only if $(n+1)/2>-1$. That is the condition $n>-3$. At large $t$ the factor $e^{-t}$ ensures convergence for any $n$.

\textbf{Student.} Let me check $n=0$. Since $\Gamma(3/2)=\sqrt\pi/2$, I get one, as a normalised distribution must give.

\textbf{Lecturer.} Next take $n=1$ with $\Gamma(2)=1$, and $n=2$ with $\Gamma(5/2)=3\sqrt\pi/4$:
\begin{equation}
\langle v\rangle=\sqrt{\frac{8k_BT}{\pi m}},\qquad
v_{\mathrm{rms}}=\sqrt{\langle v^2\rangle}=\sqrt{\frac{3k_BT}{m}} .
\label{eq:speeds}
\end{equation}
In units of $\sqrt{k_BT/m}$ the three characteristic speeds are
\begin{equation}
v_p:\langle v\rangle:v_{\mathrm{rms}}=\sqrt2:\sqrt{8/\pi}:\sqrt3 .
\end{equation}
Their order follows from $8/3<\pi<4$, which puts $8/\pi$ between 2 and 3. The ratios contain neither the mass nor the temperature.

\textbf{Student.} Is there a quick way from one moment to a higher one?

\textbf{Lecturer.} Use $\Gamma(z+1)=z\,\Gamma(z)$ with $z=(n+3)/2$ in \eqref{eq:moment}:
\begin{equation}
\langle v^{n+2}\rangle=(n+3)\,\frac{k_BT}{m}\,\langle v^n\rangle .
\label{eq:recursion}
\end{equation}
For $n=0$ this returns $\langle v^2\rangle=3k_BT/m$, so the mean kinetic energy is $\tfrac32k_BT$. For $n=1$ it gives $\langle v^3\rangle=4(k_BT/m)\langle v\rangle$, which we shall need shortly.

\subsection*{An evaporation boat}

\textbf{Student.} I want to use this for copper vapour above an evaporation boat. But above an open boat facing vacuum, the atoms move away from the boat. Where is the isotropy?

\textbf{Lecturer.} It is missing there, so \eqref{eq:maxwell} does not follow from our premises. Put a lid on the boat. Let the charge, the walls and the enclosed vapour share one temperature, and let the vapour be a dilute monatomic gas at rest. Now the premises hold inside. Then open a vent in the lid, so small that the distribution inside stays as it was, and let the atoms pass through it without collisions.

\textbf{Student.} Do the atoms that come out have the speed distribution $f(v)$ too?

\textbf{Lecturer.} No. In a time $dt$, atoms with speed $v$ at an angle $\theta$ to the normal reach the vent from a volume proportional to $v\cos\theta\,dt$. Faster atoms are collected from farther away. The factor $\cos\theta$ does not involve the speed, so in every outward direction the speeds of the emerging atoms follow
\begin{equation}
f_{\mathrm{out}}(v)=\frac{v\,f(v)}{\langle v\rangle},
\label{eq:out}
\end{equation}
where division by $\langle v\rangle$ normalises the distribution. Its averages are ratios of the moments we already have:
\begin{equation}
\langle v\rangle_{\mathrm{out}}=\frac{\langle v^2\rangle}{\langle v\rangle}=3\sqrt{\frac{\pi k_BT}{8m}},\qquad
\left\langle\tfrac12mv^2\right\rangle_{\mathrm{out}}=\frac{m\langle v^3\rangle}{2\langle v\rangle}=2k_BT .
\label{eq:outmeans}
\end{equation}

\textbf{Student.} If an atom then flies a straight distance $d$ at constant speed, is the mean flight time $d/\langle v\rangle_{\mathrm{out}}$?

\textbf{Lecturer.} Average the time itself, which is $d/v$ for each atom:
\begin{equation}
\langle \tau\rangle_{\mathrm{out}}=\int_0^\infty\frac dv\,\frac{v\,f(v)}{\langle v\rangle}\,dv=\frac{d}{\langle v\rangle}.
\label{eq:time}
\end{equation}
The mean speed \emph{inside} the boat appears. Your expression is smaller by the factor $\langle v\rangle/\langle v\rangle_{\mathrm{out}}=8/(3\pi)$, because the mean of a reciprocal differs from the reciprocal of the mean.

\subsection*{Numbers for copper vapour}

\textbf{Student.} Then let me put in the numbers. The covered boat is at 1600 K, each copper atom is given the mass 63.546 amu, and the target is 0.3 m from the vent along the line of flight.

\textbf{Lecturer.} Begin with the vapour inside.

\textbf{Student.} The most probable speed is 647 m/s. From \eqref{eq:speeds}, the mean speed is 730 m/s and the root-mean-square speed is 792 m/s. The mean kinetic energy $\tfrac32k_BT$ is 0.207 eV.

\textbf{Lecturer.} And the atoms leaving through the vent?

\textbf{Student.} By \eqref{eq:outmeans} their mean speed is 860 m/s and their mean kinetic energy is 0.276 eV. Both exceed the values inside, because the vent favours fast atoms. Equation \eqref{eq:time} gives a mean flight time of 411 microseconds, whereas dividing the distance by the mean speed of the emerging atoms would have given 349 microseconds.